# Why Harmonic Entropy Diverges for a Softening Rotor but Exact Entropy Does Not: test program

```python
"""
Result under test: for a hindered rotor of fixed inertia at fixed temperature,
V(phi) = (W/2) * (1 - cos(n*phi)), the harmonic entropy diverges as W -> 0,
but the exact entropy tends to the finite free-rotor entropy.
W: barrier (meV); B = hbar^2/(2*inertia) (meV); kT: thermal energy (meV);
n: number of wells; sigma: rotational symmetry number; u = W/(2*kT);
x = harmonic quantum / kT. Internally entropies are in units of k.
Example: upright ammonia on an atop site, with rough molecular dimensions.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc, ive

n, sigma = 6, 3
R = const.R
meV = const.e * 1e-3


def thermal_energy(temperature):
    return const.k * temperature / meV


def ammonia_inertia(bond_nm, angle_deg):
    """Inertia about the threefold axis; only the hydrogens contribute."""
    hydrogen_mass = const.m_p + const.m_e
    hh_distance = 2 * bond_nm * 1e-9 * np.sin(np.radians(angle_deg) / 2)
    return 3 * hydrogen_mass * (hh_distance / np.sqrt(3))**2


def rotor_constant(inertia):
    return const.hbar**2 / (2 * inertia) / meV


def thermo(levels, weights, kT):
    """Return ln(q) and entropy/k from an explicit sum over levels."""
    lowest = levels.min()
    terms = weights * np.exp(-(levels - lowest) / kT)
    total = terms.sum()
    log_q = np.log(total) - lowest / kT
    return log_q, log_q + (terms @ levels) / total / kT


def sector_levels(W, B, kT, W3=0.0):
    """Plane-wave levels, separated by angular momentum modulo three.
    W3 is an optional additional threefold barrier."""
    m_max = int(np.sqrt(45 * kT / B)) + 30
    all_m = np.arange(-m_max, m_max + 1)
    sectors = []
    for residue in range(3):
        m = all_m[all_m % 3 == residue]
        H = np.diag(B * m**2 + (W + W3) / 2)
        H += -W / 4 * (np.eye(len(m), k=2) + np.eye(len(m), k=-2))
        H += -W3 / 4 * (np.eye(len(m), k=1) + np.eye(len(m), k=-1))
        sectors.append(np.linalg.eigvalsh(H))
    return sectors


def exact(W, B, kT, W3=0.0, spin=False):
    sectors = sector_levels(W, B, kT, W3)
    # Three protons: eight spin states, four of the symmetric species and
    # two for each of the other two species; normalized by eight.
    factors = [4 / 8, 2 / 8, 2 / 8] if spin else [1 / sigma] * 3
    weights = np.concatenate([np.full(len(e), f)
                              for e, f in zip(sectors, factors)])
    return thermo(np.concatenate(sectors), weights, kT)


def harmonic(W, B, kT):
    x = n * np.sqrt(W * B) / kT
    log_wells = np.log(n / sigma)
    log_q = log_wells - np.log(2 * np.sinh(x / 2))
    S = log_wells + x / np.expm1(x) - np.log(-np.expm1(-x))
    return log_q, S


def free_entropy(B, kT):
    return 0.5 + np.log(np.sqrt(np.pi * kT / B) / sigma)


def bessel_ratio(u):
    return ive(1, u) / ive(0, u)


def classical_formula(u, B, kT):
    return (free_entropy(B, kT) + np.log(ive(0, u)) + u
            - u * bessel_ratio(u))


def classical_quadrature(reduced_potential, B, kT):
    """Entropy/k from a uniform angular grid; potential is V/kT."""
    boltzmann = np.exp(-reduced_potential)
    mean = boltzmann.mean()
    return (free_entropy(B, kT) + np.log(mean)
            + (reduced_potential * boltzmann).mean() / mean)


T = 300.0
kT = thermal_energy(T)
bond_nm, angle_deg = 0.101, 107.0
inertia = ammonia_inertia(bond_nm, angle_deg)
B = rotor_constant(inertia)
W = 2.0
u = W / (2 * kT)
S_free = free_entropy(B, kT)
phi = (np.arange(24000) + 0.5) * 2 * np.pi / 24000

# Plane-wave levels against a real-space finite-difference Hamiltonian.
N = 360
step = 2 * np.pi / N
grid = np.arange(N) * step
second = -2 * np.eye(N) + np.eye(N, k=1) + np.eye(N, k=-1)
second[0, -1] = second[-1, 0] = 1
H_grid = -B * second / step**2 + np.diag(W / 2 * (1 - np.cos(n * grid)))
low_grid = np.linalg.eigvalsh(H_grid)[:6]
low_wave = np.sort(np.concatenate(sector_levels(W, B, kT)))[:6]
assert np.max(abs(low_grid - low_wave)) < 3e-3  # grid error of order step^2

# The curvature of the actual cosine gives the harmonic quantum.
h = 1e-3
curvature = W * (1 - np.cos(n * h)) / h**2
quantum = const.hbar * np.sqrt(curvature * meV / inertia) / meV
assert abs(quantum / (n * np.sqrt(W * B)) - 1) < 1e-5

# Harmonic closed form against an explicit ladder, and its divergence.
for barrier in (10.0, 0.1, 0.001):
    spacing = n * np.sqrt(barrier * B)
    ladder = spacing * (np.arange(int(50 * kT / spacing) + 20) + 0.5)
    log_q, S = thermo(ladder, np.full(len(ladder), n / sigma), kT)
    assert np.allclose((log_q, S), harmonic(barrier, B, kT), atol=1e-9)
rise = harmonic(1e-7, B, kT)[1] - harmonic(1e-5, B, kT)[1]
assert abs(rise - np.log(10)) < 1e-6

# Exact quantum entropy: free limit and deep-well limit.
free_m = np.arange(-100, 101)
S_free_sum = thermo(B * free_m**2, np.full(201, 1 / sigma), kT)[1]
assert abs(S_free_sum - S_free) < 1e-10
assert abs(exact(1e-5, B, kT)[1] - S_free_sum) < 1e-9
assert abs(exact(2000, B, kT)[1] - harmonic(2000, B, kT)[1]) < 0.01

# Classical result and its monotonic approach, from angular quadrature.
for v in (0.02, 0.5, 2.0, 20.0):
    cosine = np.cos(n * phi)
    S_num = classical_quadrature(v * (1 - cosine), B, kT)
    assert abs(S_num - classical_formula(v, B, kT)) < 1e-9
    d = 1e-4 * v
    slope = (classical_quadrature((v + d) * (1 - cosine), B, kT)
             - classical_quadrature((v - d) * (1 - cosine), B, kT)) / (2 * d)
    p = np.exp(v * (cosine - 1))
    p /= p.sum()
    variance = p @ cosine**2 - (p @ cosine)**2
    assert abs(slope + v * variance) < 1e-6
small_u = 0.01
deficit = S_free - classical_quadrature(
    small_u * (1 - np.cos(n * phi)), B, kT)
assert abs(deficit / (small_u**2 / 4) - 1) < 1e-3

# Causal control: retain the parabola but confine it to one sector per well.
sector_phi = (phi + np.pi / n) % (2 * np.pi / n) - np.pi / n
parabola = small_u * n**2 * sector_phi**2 / 2
S_confined = classical_quadrature(parabola, B, kT)
assert abs(S_confined - S_free) < 1e-3
assert harmonic(2 * small_u * kT, B, kT)[1] > S_free + 1

# Small-barrier quantum deficit from second-order thermal response.
a = n**2 * B / kT
response = quad(lambda s: (1 - a * s * (1 - s))
                * np.exp(-a * s * (1 - s)), 0, 1)[0]
test_W = 1.0
quantum_deficit = S_free_sum - exact(test_W, B, kT)[1]
predicted = (test_W / (2 * kT))**2 / 4 * response
assert abs(quantum_deficit / predicted - 1) < 1e-3

# Leading quantum correction in a nearly classical mathematical limit.
hot = thermal_energy(10000)
for v in (0.1, 1.0, 4.0):
    barrier = 2 * v * hot
    x = n * np.sqrt(barrier * B) / hot
    correction = x**2 / 24 * v * (1 - bessel_ratio(v)**2)
    actual = exact(barrier, B, hot)[1] - classical_formula(v, B, hot)
    assert abs(actual / correction - 1) < 0.05  # next quantum order

# Softening through inertia instead makes both entropies grow.
exact_gain = exact(W, B / 100, kT)[1] - exact(W, B, kT)[1]
harmonic_gain = harmonic(W, B / 100, kT)[1] - harmonic(W, B, kT)[1]
assert abs(exact_gain - np.log(10)) < 1e-3
assert abs(harmonic_gain - np.log(10)) < 5e-3

# Entropy crossings, classically and at the working temperature.
small_B = B * 1e-4
classical_free_cross = brentq(
    lambda w: harmonic(w, small_B, kT)[1] - free_entropy(small_B, kT),
    5, 60) / kT
assert abs(classical_free_cross - np.e / np.pi) < 1e-3
classical_exact_cross = 2 * brentq(
    lambda v: classical_formula(v, B, kT) - S_free
    - 0.5 + 0.5 * np.log(2 * np.pi * v), 0.2, 1)
free_cross = brentq(lambda w: harmonic(w, B, kT)[1] - S_free, 5, 60)
exact_cross = brentq(
    lambda w: harmonic(w, B, kT)[1] - exact(w, B, kT)[1], 5, 60)

lnq_exact, S_exact = exact(W, B, kT)
lnq_harm, S_harm = harmonic(W, B, kT)
ratio = np.exp(lnq_harm - lnq_exact)
theta = 0.10
theta_harm = ratio * theta / (1 - theta + ratio * theta)
rms = 1 / (n * np.sqrt(u))
half_sector = np.pi / n
outside = erfc(half_sector / (np.sqrt(2) * rms))
boltz = np.exp(-u * (1 - np.cos(n * phi)))
mean_V = (W / 2 * (1 - np.cos(n * phi)) * boltz).mean() / boltz.mean()

spin_300 = exact(W, B, kT, spin=True)[1] - S_exact
assert abs(spin_300) < 1e-9
cold = thermal_energy(30)
spin_30 = exact(W, B, cold, spin=True)[1] - exact(W, B, cold)[1]
discreteness = S_exact - classical_formula(u, B, kT)
threefold = exact(W, B, kT, W3=1.0)[1] - S_exact
neighbour = exact(10, B, kT)[1] - S_exact
B_open = rotor_constant(ammonia_inertia(bond_nm, angle_deg + 4))
angle_shift = exact(W, B_open, kT)[1] - S_exact
kT500 = thermal_energy(500)
ratio500 = np.exp(harmonic(W, B, kT500)[0] - exact(W, B, kT500)[0])

print(f"Temperature: {T:.0f} K; kT: {kT:.3f} meV")
print(f"Rough N-H length: {bond_nm:.3f} nm; HNH angle: {angle_deg:.0f} deg")
print(f"Moment of inertia: {inertia:.3e} kg m2")
print(f"Rotor constant B: {B:.4f} meV")
print(f"Wells n: {n}; symmetry number: {sigma}; distinct wells: {n//sigma}")
print(f"Free-rotor partition function: {np.exp(S_free - 0.5):.3f}")
print(f"Free-rotor entropy: {R*S_free:.3f} J/(mol K) = {S_free:.3f} k")
print("Barrier | quantum | S harmonic | S exact | q harmonic/q exact")
print("  meV   |   meV   | J/(mol K)  | J/(mol K) | dimensionless")
for barrier in (100, 30, 10, 2, 0.1, 0.001):
    lh, sh = harmonic(barrier, B, kT)
    le, se = exact(barrier, B, kT)
    print(f"{barrier:7g} | {n*np.sqrt(barrier*B):7.3f} | {R*sh:8.3f} | "
          f"{R*se:8.3f} | {np.exp(lh-le):8.3f}")
print(f"Example barrier: {W:.1f} meV; u: {u:.4f}")
print(f"Example x: {quantum/kT:.4f}")
print(f"Harmonic entropy: {R*S_harm:.3f} J/(mol K) = {S_harm:.3f} k")
print(f"Exact entropy: {R*S_exact:.3f} J/(mol K) = {S_exact:.3f} k")
print(f"Harmonic entropy excess: {R*(S_harm-S_exact):.3f} J/(mol K)")
print(f"Harmonic partition function: {np.exp(lnq_harm):.3f}")
print(f"Exact partition function: {np.exp(lnq_exact):.3f}")
print(f"Harmonic rms angle: {np.degrees(rms):.1f} deg")
print(f"Half-sector of one well: {np.degrees(half_sector):.1f} deg")
print(f"Harmonic probability outside its sector: {outside:.3f}")
print(f"Harmonic classical mean potential: {kT/2:.3f} meV")
print(f"Cosine classical mean potential: {mean_V:.3f} meV")
print(f"Harmonic = free, classical W/kT: {classical_free_cross:.3f}")
print(f"Harmonic = exact, classical W/kT: {classical_exact_cross:.3f}")
print(f"Harmonic = free, quantum at 300 K: {free_cross:.2f} meV")
print(f"Harmonic = exact, quantum at 300 K: {exact_cross:.2f} meV")
print(f"Entropy gain per 100-fold fall in W, harmonic at small x: {R*rise:.3f} J/(mol K)")
print(f"Exact gain if inertia rises 100-fold: {R*exact_gain:.3f} J/(mol K)")
print(f"Control u: {small_u:.3f}")
print(f"Confined-parabola entropy: {R*S_confined:.3f} J/(mol K)")
print(f"Reference exact-rotor coverage: {theta:.3f}")
print(f"Harmonic coverage at same pressure: {theta_harm:.3f}")
print("Exact-entropy shifts for the example, J/(mol K):")
print(f"  quantum levels minus classical: {R*discreteness:.6f}")
print(f"  proton-spin statistics at 300 K, magnitude: {abs(R*spin_300):.6f}")
print(f"  proton-spin statistics at 30 K, species in equilibrium: {R*spin_30:.4f}")
print(f"  added 1 meV threefold barrier: {R*threefold:.5f}")
print(f"  barrier raised from 2 to 10 meV: {R*neighbour:.4f}")
print(f"  HNH angle increased by 4 deg: {R*angle_shift:.4f}")
print(f"Partition-function ratio at 500 K: {ratio500:.3f}")
print("all assertions hold")
```

Running it gives:

```
Temperature: 300 K; kT: 25.852 meV
Rough N-H length: 0.101 nm; HNH angle: 107 deg
Moment of inertia: 4.413e-47 kg m2
Rotor constant B: 0.7865 meV
Wells n: 6; symmetry number: 3; distinct wells: 2
Free-rotor partition function: 3.387
Free-rotor entropy: 14.301 J/(mol K) = 1.720 k
Barrier | quantum | S harmonic | S exact | q harmonic/q exact
  meV   |   meV   | J/(mol K)  | J/(mol K) | dimensionless
    100 |  53.212 |    9.403 |   11.013 |    0.858
     30 |  29.145 |   13.507 |   13.844 |    0.829
     10 |  16.827 |   17.793 |   14.248 |    1.073
      2 |   7.525 |   24.368 |   14.299 |    2.100
    0.1 |   1.683 |   36.794 |   14.301 |    9.087
  0.001 |   0.168 |   55.937 |   14.301 |   90.715
Example barrier: 2.0 meV; u: 0.0387
Example x: 0.2911
Harmonic entropy: 24.368 J/(mol K) = 2.931 k
Exact entropy: 14.299 J/(mol K) = 1.720 k
Harmonic entropy excess: 10.069 J/(mol K)
Harmonic partition function: 6.846
Exact partition function: 3.260
Harmonic rms angle: 48.6 deg
Half-sector of one well: 30.0 deg
Harmonic probability outside its sector: 0.537
Harmonic classical mean potential: 12.926 meV
Cosine classical mean potential: 0.981 meV
Harmonic = free, classical W/kT: 0.865
Harmonic = exact, classical W/kT: 0.968
Harmonic = free, quantum at 300 K: 24.32 meV
Harmonic = exact, quantum at 300 K: 26.80 meV
Entropy gain per 100-fold fall in W, harmonic at small x: 19.145 J/(mol K)
Exact gain if inertia rises 100-fold: 19.144 J/(mol K)
Control u: 0.010
Confined-parabola entropy: 14.300 J/(mol K)
Reference exact-rotor coverage: 0.100
Harmonic coverage at same pressure: 0.189
Exact-entropy shifts for the example, J/(mol K):
  quantum levels minus classical: 0.000967
  proton-spin statistics at 300 K, magnitude: 0.000000
  proton-spin statistics at 30 K, species in equilibrium: -0.2879
  added 1 meV threefold barrier: -0.00073
  barrier raised from 2 to 10 meV: -0.0511
  HNH angle increased by 4 deg: 0.2070
Partition-function ratio at 500 K: 2.676
all assertions hold
```
